# Steady bevel beneath a laterally receding fast-etching skin: a numerical check

```python
"""Bevel under a receding fast-etching skin.

Result under test: sin(theta) = v_film / v_skin for v_skin > v_film.
theta is the angle between the bevel and the film surface.
x: lateral distance from the window edge; depth: distance below film surface.
The skin is masked from above; both materials etch isotropically.
Lengths are in nm, times in min and rates in nm/min unless stated.
Independent roads: minimum arrival time over all exposed surface points,
and a two-material grid solution of |grad T| = 1/rate.
"""
import math
import numpy as np
from scipy.optimize import minimize_scalar, brentq
from scipy.constants import k as boltzmann, e as charge

film_thickness = 500.0
skin_thickness = 50.0
v_film = 100.0
v_skin = 400.0
etch_time = 6.0

ratio = v_film / v_skin
theta = math.asin(ratio)
angle = math.degrees(theta)
bevel_width = film_thickness / math.tan(theta)
clear_time = film_thickness / v_film
straight_time = clear_time / math.cos(theta)
toe_start = film_thickness * math.tan(theta)


def open_window_exposure(s):
    return max(s, 0.0) / v_skin


def closed_skin_exposure(s):
    return math.hypot(max(s, 0.0), skin_thickness) / v_skin


def arrival(x, depth, exposure=open_window_exposure):
    """Earliest arrival from any point s of the film surface."""
    result = minimize_scalar(
        lambda s: exposure(s) + math.hypot(x - s, depth) / v_film,
        bounds=(min(x, 0.0) - 100.0, max(x, 0.0) + 100.0),
        method="bounded", options={"xatol": 1e-7})
    return result.fun


def arrival_formula(x, depth):
    if x <= 0:
        return depth / v_film
    if x < depth * math.tan(theta):
        return math.hypot(x, depth) / v_film
    return x / v_skin + depth * math.cos(theta) / v_film


# Three regions: flat floor, circular arc and straight bevel.
arrival_error = 0.0
for x in (-80.0, 20.0, 60.0, 150.0, 700.0, 1800.0):
    for depth in (50.0, 250.0, 500.0):
        difference = abs(arrival(x, depth) - arrival_formula(x, depth))
        arrival_error = max(arrival_error, difference)
assert arrival_error < 1e-6


def toe_speed(x):
    step = 1.0
    return 2 * step / (arrival(x + step, film_thickness)
                       - arrival(x - step, film_thickness))


# The toe is fast on the arc and moves at the skin rate afterwards.
early_toe_speed = toe_speed(0.5 * toe_start)
late_toe_speed = toe_speed(1.5 * toe_start)
assert early_toe_speed > 1.2 * v_skin
assert abs(late_toe_speed / v_skin - 1) < 1e-3
assert abs(arrival(toe_start, film_thickness) - straight_time) < 1e-6

cell = 10.0
skin_rows = int(round(skin_thickness / cell))
film_rows = int(round(film_thickness / cell))
edge_column = 5
columns = 311
x_grid = (np.arange(columns) - edge_column) * cell


def solve_grid(skin_rate, seam_rate=None):
    """Upwind fast sweeping; the mask closes the upper boundary."""
    rows = skin_rows + film_rows
    rates = [skin_rate] * skin_rows + [v_film] * film_rows
    if seam_rate is not None:
        rates[0] = seam_rate
    inf = float("inf")
    times = [[inf] * columns for _ in range(rows)]
    for j in range(skin_rows):
        for i in range(edge_column + 1):
            times[j][i] = 0.0
    for _ in range(30):
        largest_change = 0.0
        for down in (True, False):
            for right in (True, False):
                js = range(rows) if down else range(rows - 1, -1, -1)
                for j in js:
                    row = times[j]
                    above = times[j - 1] if j > 0 else None
                    below = times[j + 1] if j < rows - 1 else None
                    f = cell / rates[j]
                    cols = (range(columns) if right
                            else range(columns - 1, -1, -1))
                    for i in cols:
                        a = row[i - 1] if i > 0 else inf
                        if i < columns - 1 and row[i + 1] < a:
                            a = row[i + 1]
                        b = above[i] if above is not None else inf
                        if below is not None and below[i] < b:
                            b = below[i]
                        low = a if a < b else b
                        if low == inf:
                            continue
                        if abs(a - b) >= f:
                            new = low + f
                        else:
                            new = 0.5 * (a + b + math.sqrt(
                                2 * f * f - (a - b) ** 2))
                        if new < row[i] - 1e-12:
                            largest_change = max(largest_change,
                                                 row[i] - new)
                            row[i] = new
        if largest_change < 1e-10:
            return np.array(times)
    raise RuntimeError("grid solution did not converge")


def front_x(times, row, t):
    return float(np.interp(t, times[row, edge_column:],
                           x_grid[edge_column:]))


def film_front(times, depth, t):
    return front_x(times, skin_rows - 1 + int(round(depth / cell)), t)


def grid_angle(times, t):
    run = film_front(times, 100.0, t) - film_front(times, 400.0, t)
    return math.degrees(math.atan2(300.0, run))


main_grid = solve_grid(v_skin)
angle_grid = grid_angle(main_grid, etch_time)
assert abs(angle_grid - angle) < 0.1

second_skin_rate = 200.0
second_angle = math.degrees(math.asin(v_film / second_skin_rate))
second_grid_angle = grid_angle(solve_grid(second_skin_rate), etch_time)
assert abs(second_grid_angle - second_angle) < 0.1

# Rigid sideways translation at several depths.
for depth in (100.0, 250.0, 400.0):
    shift = (film_front(main_grid, depth, etch_time)
             - film_front(main_grid, depth, etch_time - 0.5))
    assert abs(shift / (0.5 * v_skin) - 1) < 0.01

# A slow skin gives a circular undercut; 5% allows first-order grid error.
slow_skin_rate = 80.0
slow_grid = solve_grid(slow_skin_rate)
for depth in (100.0, 300.0):
    radius = math.hypot(film_front(slow_grid, depth, etch_time), depth)
    assert abs(radius / (v_film * etch_time) - 1) < 0.05

# A leaking mask-skin seam replaces the skin rate as the trace speed.
seam_rate = 1.2 * v_skin
seam_angle = math.degrees(math.asin(v_film / seam_rate))
seam_grid_angle = grid_angle(solve_grid(v_skin, seam_rate), etch_time)
assert abs(seam_grid_angle - seam_angle) < 0.1


def area_and_gap(x, t):
    fronts = np.array([front_x(main_grid, j, t)
                       for j in range(skin_rows + film_rows)])
    return (cell * np.maximum(fronts - x, 0).sum(),
            cell * np.count_nonzero(fronts > x))


# Removal rate beyond x, divided by gap height, is the skin rate.
# The 10% tolerance covers the finite number of grid rows in the gap.
for x in (1000.0, 1500.0, 2000.0):
    area_1, gap_1 = area_and_gap(x, etch_time)
    area_2, gap_2 = area_and_gap(x, etch_time + 0.01)
    removal_per_gap = (area_2 - area_1) / 0.01 / (0.5 * (gap_1 + gap_2))
    assert abs(removal_per_gap / v_skin - 1) < 0.10

# Skin initially present in the window: chord angle of the film edge.
top_closed = math.sqrt((v_skin * etch_time) ** 2 - skin_thickness ** 2)
toe_closed = brentq(
    lambda x: arrival(x, film_thickness, closed_skin_exposure) - etch_time,
    0.0, v_skin * etch_time)
closed_angle = math.degrees(math.atan2(film_thickness,
                                       top_closed - toe_closed))

ratio_error = 0.10
ratio_angle = math.degrees(math.asin(ratio * (1 + ratio_error)))

temperature = 298.0
temperature_rise = 5.0
activation_difference = 0.05  # film minus skin, eV
warm_ratio = ratio * math.exp(
    activation_difference * charge / boltzmann
    * (1 / temperature - 1 / (temperature + temperature_rise)))
warm_angle = math.degrees(math.asin(warm_ratio))

# Rough transport data for oxide dissolution in an acidic fluoride bath.
oxide_density = 2.2      # g/cm3
oxide_molar_mass = 60.08  # g/mol
hf_per_oxide = 6
diffusivity = 1e-9      # m2/s
bath_concentration = 2.0  # mol/L
oxide_molar_density = oxide_density / oxide_molar_mass * 1e6
skin_rate_si = v_skin * 1e-9 / 60
slit_length_si = v_skin * etch_time * 1e-9
concentration_drop = (hf_per_oxide * oxide_molar_density * skin_rate_si
                      * slit_length_si / diffusivity) / 1000
depletion_percent = 100 * concentration_drop / bath_concentration

top_position = v_skin * etch_time
toe_position = top_position - bevel_width
toe_direct = brentq(lambda x: arrival(x, film_thickness) - etch_time,
                    0.0, top_position)
assert abs(toe_direct - toe_position) < 0.01

print(f"Film thickness: {film_thickness:.0f} nm")
print(f"Skin thickness: {skin_thickness:.0f} nm")
print(f"Film etch rate: {v_film:.0f} nm/min")
print(f"Skin etch rate: {v_skin:.0f} nm/min")
print(f"Total etch time: {etch_time:.1f} min")
print(f"Slow-to-fast rate ratio: {ratio:.4f} (dimensionless)")
print(f"Bevel angle, sine formula: {angle:.3f} degrees = {theta:.4f} rad")
print(f"Bevel angle, grid solution: {angle_grid:.3f} degrees")
print(f"Angle if only vertical etching is counted: "
      f"{math.degrees(math.atan(ratio)):.3f} degrees")
print(f"Cosine of bevel angle: {math.cos(theta):.5f} (dimensionless)")
print(f"Tangent of bevel angle: {math.tan(theta):.5f} (dimensionless)")
print(f"Lateral bevel width: {bevel_width:.1f} nm")
print(f"Film clearing time in window: {clear_time:.3f} min")
print(f"Time when whole edge is straight: {straight_time:.3f} min")
print(f"Toe position at that time: {toe_start:.1f} nm")
print(f"Final top-edge position: {top_position:.1f} nm")
print(f"Final toe position: {toe_position:.1f} nm")
print(f"Toe speed on arc, at x = {0.5 * toe_start:.1f} nm: "
      f"{early_toe_speed:.1f} nm/min")
print(f"Toe speed on bevel, at x = {1.5 * toe_start:.1f} nm: "
      f"{late_toe_speed:.1f} nm/min")
print(f"Largest arrival-time formula error: {arrival_error:.1e} min")
print(f"Second test, skin rate: {second_skin_rate:.0f} nm/min")
print(f"Second test, formula angle: {second_angle:.3f} degrees")
print(f"Second test, grid angle: {second_grid_angle:.3f} degrees")
print(f"No-bevel test, skin rate: {slow_skin_rate:.0f} nm/min")
print(f"Leaking seam speed: {seam_rate:.0f} nm/min")
print(f"Leaking seam, formula angle: {seam_angle:.3f} degrees")
print(f"Leaking seam, grid angle: {seam_grid_angle:.3f} degrees")
print(f"Leaking seam, angle change: {seam_angle - angle:.3f} degrees")
print(f"Assumed rate-ratio increase: {100 * ratio_error:.0f} percent")
print(f"Angle change from ratio increase: {ratio_angle - angle:.3f} degrees")
print(f"Reference temperature: {temperature:.0f} K")
print(f"Assumed temperature rise: {temperature_rise:.0f} K")
print(f"Assumed activation-energy difference, film minus skin: "
      f"{activation_difference:.2f} eV")
print(f"Angle change from warming: {warm_angle - angle:.3f} degrees")
print(f"Initially closed skin, chord angle: {closed_angle:.3f} degrees")
print(f"Initially closed skin, angle change: "
      f"{closed_angle - angle:.3f} degrees")
print(f"Rough oxide density: {oxide_density:.1f} g/cm3")
print(f"Oxide molar mass: {oxide_molar_mass:.2f} g/mol")
print(f"HF consumed per SiO2 unit: {hf_per_oxide} (count)")
print(f"Oxide molar density: {oxide_molar_density:.0f} mol/m3")
print(f"Rough reactant diffusivity: {diffusivity:.1e} m2/s")
print(f"Rough bath concentration: {bath_concentration:.1f} mol/L")
print(f"Concentration drop under mask: {concentration_drop:.5f} mol/L")
print(f"Relative reactant depletion: {depletion_percent:.3f} percent")
print("all assertions hold")
```

Output:

```
Film thickness: 500 nm
Skin thickness: 50 nm
Film etch rate: 100 nm/min
Skin etch rate: 400 nm/min
Total etch time: 6.0 min
Slow-to-fast rate ratio: 0.2500 (dimensionless)
Bevel angle, sine formula: 14.478 degrees = 0.2527 rad
Bevel angle, grid solution: 14.478 degrees
Angle if only vertical etching is counted: 14.036 degrees
Cosine of bevel angle: 0.96825 (dimensionless)
Tangent of bevel angle: 0.25820 (dimensionless)
Lateral bevel width: 1936.5 nm
Film clearing time in window: 5.000 min
Time when whole edge is straight: 5.164 min
Toe position at that time: 129.1 nm
Final top-edge position: 2400.0 nm
Final toe position: 463.5 nm
Toe speed on arc, at x = 64.5 nm: 781.0 nm/min
Toe speed on bevel, at x = 193.6 nm: 400.0 nm/min
Largest arrival-time formula error: 2.0e-11 min
Second test, skin rate: 200 nm/min
Second test, formula angle: 30.000 degrees
Second test, grid angle: 30.000 degrees
No-bevel test, skin rate: 80 nm/min
Leaking seam speed: 480 nm/min
Leaking seam, formula angle: 12.025 degrees
Leaking seam, grid angle: 12.025 degrees
Leaking seam, angle change: -2.453 degrees
Assumed rate-ratio increase: 10 percent
Angle change from ratio increase: 1.485 degrees
Reference temperature: 298 K
Assumed temperature rise: 5 K
Assumed activation-energy difference, film minus skin: 0.05 eV
Angle change from warming: 0.484 degrees
Initially closed skin, chord angle: 14.454 degrees
Initially closed skin, angle change: -0.023 degrees
Rough oxide density: 2.2 g/cm3
Oxide molar mass: 60.08 g/mol
HF consumed per SiO2 unit: 6 (count)
Oxide molar density: 36618 mol/m3
Rough reactant diffusivity: 1.0e-09 m2/s
Rough bath concentration: 2.0 mol/L
Concentration drop under mask: 0.00352 mol/L
Relative reactant depletion: 0.176 percent
all assertions hold
```
